**Time lag of moisture permeation through a dry capping layer**

For a layer of thickness $L$ and constant diffusivity $D$, initially dry and with its exit face kept dry, the late line of water that has left cuts the time axis at $L^2/(6D)$. The program asserts this against a finite-volume solution for three pairs of $L$ and $D$, and asserts the entry-face intercept $-L^2/(3D)$ for the example pair alone. An independent image solution tests the weighted water balance and the series for the exit flux, and the finite-volume solution tests the full permeation curve. Further assertions cover residual water, reversible traps, a slow humidity rise, a parallel leak and a concentration-dependent diffusivity. For a 100 nm SiO2 cap with a rough $D=10^{-13}$ cm²/s, the output shows a lag of 166.7 s, and 166.68 s from the finite-volume solution. With a closed porous low-k film as receiver, the chord between 3 and 6 lags gives 126.4 s, against 164.2 s for a swept exit. The program also asserts that this closed film finally fills to its capacity, so that the permeation curve levels off.

## Program and output

```python
"""Time lag of moisture permeation through an initially dry capping layer.

Result under test: with the humid face held at concentration c0 and the exit
face at zero, the late straight line of the water Q that has left per unit area
cuts the time axis at lag = L^2/(6 D).
L: thickness, D: diffusivity, c: mobile water concentration, t: time.
Inside the program lengths are in nm, times in s, c in units of c0,
and so Q is in units of c0 times nm.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.special import erfc


def simulate(times, L, D, wet=0.0, trap=0.0, slope=0.0, ramp=0.0,
             capacity=np.inf, cells=100):
    """Finite-volume diffusion; returns water entered and water left."""
    h = L / cells
    gaps = np.full(cells + 1, h)
    gaps[0] = gaps[-1] = h / 2

    def rates(t, y):
        humid = 1 - np.exp(-t / ramp) if ramp > 0 else 1.0
        c = np.concatenate(([humid], y[1:-1], [y[-1] / capacity]))
        potential = D * (c + slope * c**2 / 2)
        flux = -np.diff(potential) / gaps
        change = -np.diff(flux) / h / (1 + trap)
        return np.concatenate(([flux[0]], change, [flux[-1]]))

    start = np.concatenate(([0.0], np.full(cells, wet), [0.0]))
    run = solve_ivp(rates, (0, times[-1]), start, method="LSODA",
                    t_eval=times, lband=1, uband=1, rtol=1e-8, atol=1e-9)
    assert run.success
    return run.y[0], run.y[-1]


def intercept(times, amount):
    """Time-axis crossing of the chord through the two points given."""
    return times[0] - amount[0] * (times[1] - times[0]) / (amount[1] - amount[0])


def late_intercept(L, D, **effects):
    times = np.array([20.0, 25.0]) * L**2 / (6 * D)
    return intercept(times, simulate(times, L, D, **effects)[1])


def close(a, b, relative=1e-3):
    # the grid error of the finite-volume lag is below 1e-3
    return abs(a - b) <= relative * abs(b)


def series_amount(t, L, D):
    n = np.arange(1, 200)
    decay = np.exp(-(n * np.pi)**2 * D * t / L**2)
    return (D * t / L - L / 6
            + 2 * L / np.pi**2 * np.sum((-1.0)**(n + 1) / n**2 * decay))


def series_flux(t, L, D):
    n = np.arange(1, 200)
    decay = np.exp(-(n * np.pi)**2 * D * t / L**2)
    return D / L * (1 + 2 * np.sum((-1.0)**n * decay))


def image_profile(x, t, L, D):
    m = np.arange(12)
    w = 2 * np.sqrt(D * t)
    return np.sum(erfc((2 * m * L + x) / w) - erfc((2 * (m + 1) * L - x) / w))


def image_flux(t, L, D):
    m = np.arange(12)
    return 2 * np.sqrt(D / (np.pi * t)) * np.sum(
        np.exp(-((2 * m + 1) * L)**2 / (4 * D * t)))


# Example inputs: rough typical values for a deposited SiO2 cap
L = 100.0                    # nm
D_cm = 1e-13                 # cm^2/s
c0 = 5e20                    # molecules/cm^3
D = D_cm * 1e14              # nm^2/s
lag = L**2 / (6 * D)

# Late intercept at the exit face, for several thicknesses and diffusivities
for thickness, diffusivity in ((L, D), (L / 2, D), (L, 3 * D)):
    assert close(late_intercept(thickness, diffusivity),
                 thickness**2 / (6 * diffusivity))
lag_numeric = late_intercept(L, D)

# Late intercept at the entry face
late = np.array([20.0, 25.0]) * lag
entry_numeric = intercept(late, simulate(late, L, D)[0])
assert close(entry_numeric, -L**2 / (3 * D))

# Moment identity L Q = D c0 t - integral of x c, from the image solution
for t in (0.5 * lag, lag, 3 * lag):
    left = quad(image_flux, 1e-3 * lag, t, args=(L, D), epsabs=1e-10)[0]
    moment = quad(lambda x: x * image_profile(x, t, L, D), 0, L)[0]
    assert abs(L * left - (D * t - moment)) < 1e-6 * L**2
    assert close(series_flux(t, L, D), image_flux(t, L, D), 1e-8)

# Full curve against the finite-volume solution
check_times = np.array([0.5, 1.0, 2.0, 4.0]) * lag
curve = simulate(check_times, L, D)[1]
for t, amount in zip(check_times, curve):
    assert abs(amount - series_amount(t, L, D)) < 1e-4 * L

# Corrections: sizes of the disturbances are rough illustrative inputs
wet, trap, ramp, leak, slope = 0.05, 1.0, 60.0, 0.10, 1.0
lag_wet = lag * (1 - 3 * wet)
lag_trap = lag * (1 + trap)
lag_ramp = lag + ramp
lag_leak = lag / (1 + leak)
assert close(late_intercept(L, D, wet=wet), lag_wet)
assert close(late_intercept(L, D, trap=trap), lag_trap)
assert close(late_intercept(L, D, ramp=ramp), lag_ramp)
leaky = simulate(late, L, D)[1] + leak * D / L * late
assert close(intercept(late, leaky), lag_leak)

# D rising linearly from D (dry) to D*(1 + slope) at c0
mean_factor = 1 + slope / 2


def curved_profile(s):
    return (np.sqrt(1 + 2 * slope * mean_factor * (1 - s)) - 1) / slope


lag_slope = (L**2 * quad(lambda s: s * curved_profile(s), 0, 1)[0]
             / (D * mean_factor))
assert close(late_intercept(L, D, slope=slope), lag_slope)
lag_mean_D = lag / mean_factor

# Closed receiver: porous low-k film whose uptake is linear in humidity
lowk_nm, uptake, water_density, molar_mass = 200.0, 0.03, 1.0, 18.015
liquid = water_density * constants.N_A / molar_mass      # molecules/cm^3
lowk_full = lowk_nm * 1e-7 * uptake * liquid             # molecules/cm^2
capacity = lowk_full / c0 * 1e7                          # c0 times nm
window = np.array([3.0, 6.0]) * lag
swept = simulate(window, L, D)[1]
closed = simulate(window, L, D, capacity=capacity)[1]
lag_swept, lag_closed = intercept(window, swept), intercept(window, closed)
assert lag_closed < lag_swept
final = simulate(np.array([15 * capacity * L / D]), L, D, capacity=capacity)[1][-1]
assert close(final, capacity)

# Temperature: Arrhenius diffusivity with a rough activation energy
activation, T_hot, T_room = 0.7, 358.15, 298.15          # eV, K, K
k_eV = constants.k / constants.e


def lag_at(T):
    return lag * np.exp(activation / k_eV * (1 / T - 1 / T_hot))


assert close((lag_at(T_hot + 0.01) - lag_at(T_hot - 0.01)) / 0.02 / lag,
             -activation / (k_eV * T_hot**2))

# Main numbers in engineering units
flux = D_cm * c0 / (L * 1e-7)
rate = flux * molar_mass / constants.N_A * 1e4 * constants.day
scale = c0 * 1e-7                                        # c0*nm to 1/cm^2

print(f"cap thickness L: {L:.0f} nm")
print(f"diffusivity D: {D_cm:.1e} cm^2/s")
print(f"humid-face concentration c0: {c0:.1e} cm^-3")
print(f"time lag L^2/(6D): {lag:.1f} s = {lag / 60:.2f} min")
print(f"time lag, finite-volume solution: {lag_numeric:.2f} s")
print(f"entry-face intercept -L^2/(3D): {-L**2 / (3 * D):.1f} s")
print(f"entry-face intercept, finite-volume: {entry_numeric:.2f} s")
print(f"lag for D ten times smaller: {L**2 / (6 * D / 10):.0f} s")
print(f"lag for D ten times larger: {L**2 / (6 * D * 10):.1f} s")
print(f"steady flux: {flux:.2e} cm^-2 s^-1")
print(f"steady transmission rate: {rate:.3f} g/(m^2 day)")
print(f"line at t=0, -c0 L/6: {-L / 6 * scale:.3e} cm^-2")
print(f"water left by t=lag: {series_amount(lag, L, D) * scale:.3e} cm^-2")
print(f"flux at t=lag / steady flux: {series_flux(lag, L, D) * L / D:.3f}")
print(f"slowest decay time L^2/(pi^2 D): {L**2 / (np.pi**2 * D):.1f} s")
for multiple in (2, 3, 4, 6):
    t = multiple * lag
    tangent = t - series_amount(t, L, D) / series_flux(t, L, D)
    print(f"tangent at {multiple} lags: intercept {tangent:.1f} s, "
          f"error {100 * (tangent / lag - 1):.2f} %")
print(f"initial water {100 * wet:.0f} % of c0: lag {lag_wet:.1f} s")
print(f"traps, trapped/mobile = {trap:.1f}: lag {lag_trap:.1f} s")
print(f"humidity rise time {ramp:.0f} s: lag {lag_ramp:.1f} s")
print(f"leak {100 * leak:.0f} % of steady bulk flux: lag {lag_leak:.1f} s")
print(f"D(c0)/D(dry) = {1 + slope:.1f}: lag {lag_slope:.1f} s")
print(f"  L^2/(6D) with the mean D would give: {lag_mean_D:.1f} s")
print(f"activation energy: {activation:.2f} eV")
print(f"cap temperature: {T_hot:.2f} K")
print(f"lag change for +1 K: {100 * (lag_at(T_hot + 1) / lag - 1):.1f} %")
print(f"lag extrapolated to {T_room:.2f} K: {lag_at(T_room) / 3600:.1f} h")
print(f"low-k film thickness: {lowk_nm:.0f} nm")
print(f"low-k water uptake when full: {100 * uptake:.0f} vol%")
print(f"low-k water when full: {lowk_full:.2e} cm^-2")
print(f"chord 3 to 6 lags, swept exit: {lag_swept:.1f} s")
print(f"chord 3 to 6 lags, closed low-k: {lag_closed:.1f} s")
print(f"low-k filling at 6 lags: {100 * closed[1] / capacity:.1f} %")
print(f"low-k filling at the end of the long run: {100 * final / capacity:.2f} %")
print("all good")
```

It prints:

```
cap thickness L: 100 nm
diffusivity D: 1.0e-13 cm^2/s
humid-face concentration c0: 5.0e+20 cm^-3
time lag L^2/(6D): 166.7 s = 2.78 min
time lag, finite-volume solution: 166.68 s
entry-face intercept -L^2/(3D): -333.3 s
entry-face intercept, finite-volume: -333.33 s
lag for D ten times smaller: 1667 s
lag for D ten times larger: 16.7 s
steady flux: 5.00e+12 cm^-2 s^-1
steady transmission rate: 0.129 g/(m^2 day)
line at t=0, -c0 L/6: -8.333e+14 cm^-2
water left by t=lag: 1.952e+14 cm^-2
flux at t=lag / steady flux: 0.617
slowest decay time L^2/(pi^2 D): 101.3 s
tangent at 2 lags: intercept 145.1 s, error -12.95 %
tangent at 3 lags: intercept 160.3 s, error -3.81 %
tangent at 4 lags: intercept 165.0 s, error -1.00 %
tangent at 6 lags: intercept 166.6 s, error -0.06 %
initial water 5 % of c0: lag 141.7 s
traps, trapped/mobile = 1.0: lag 333.3 s
humidity rise time 60 s: lag 226.7 s
leak 10 % of steady bulk flux: lag 151.5 s
D(c0)/D(dry) = 2.0: lag 130.9 s
  L^2/(6D) with the mean D would give: 111.1 s
activation energy: 0.70 eV
cap temperature: 358.15 K
lag change for +1 K: -6.1 %
lag extrapolated to 298.15 K: 4.4 h
low-k film thickness: 200 nm
low-k water uptake when full: 3 vol%
low-k water when full: 2.01e+16 cm^-2
chord 3 to 6 lags, swept exit: 164.2 s
chord 3 to 6 lags, closed low-k: 126.4 s
low-k filling at 6 lags: 17.5 %
low-k filling at the end of the long run: 100.00 %
all good
```
